# Biaxial strain for direct-gap germanium and its parameter sensitivity: a numerical check

```python
"""Biaxial tensile strain at which a (001) germanium film becomes direct-gap.

Result under test:
    strain* = sep / [2 (1 - C12/C11) (aL - aG)]
sep      : energy of Gamma minus energy of L at zero strain (eV)
aG, aL   : hydrostatic deformation potentials of the Gamma and L minima (eV)
C11, C12 : cubic elastic constants (GPa)
The independent road solves the stress condition with the stiffness matrix,
evaluates every conduction valley from the strain tensor, and finds the
strain at which Gamma becomes the lowest valley.
Inputs other than sep are rounded representative values for germanium.
"""
import itertools
import numpy as np
from scipy.optimize import brentq

NOMINAL = {"sep": 0.14, "aG": -8.2, "aL": -1.5, "C11": 130.0, "C12": 48.0}
WIDTH = {"sep": 0.01, "aG": 0.5, "aL": 0.5, "C11": 3.0, "C12": 2.0}
UNIT = {"sep": "eV", "aG": "eV", "aL": "eV", "C11": "GPa", "C12": "GPa"}
C44 = 67.0            # GPa
XI_U_L = 15.0         # eV, uniaxial deformation potential of L
DELTA_HEIGHT = 0.20   # eV, Delta valleys above L at zero strain
A_DELTA = 2.5         # eV, hydrostatic deformation potential of Delta
XI_U_DELTA = 9.4      # eV, uniaxial deformation potential of Delta
L_AXES = np.array([[1, 1, 1], [-1, 1, 1], [1, -1, 1], [1, 1, -1]]) / np.sqrt(3)
DELTA_AXES = np.eye(3)


def film_strain(p, in_plane):
    """Strain tensor of a film whose top surface carries no stress."""
    stiff = np.zeros((6, 6))
    stiff[:3, :3] = p["C12"]
    stiff[[0, 1, 2], [0, 1, 2]] = p["C11"]
    stiff[[3, 4, 5], [3, 4, 5]] = C44
    free, fixed = [2, 3, 4], [0, 1, 5]
    imposed = np.array([in_plane, in_plane, 0.0])
    relaxed = np.linalg.solve(stiff[np.ix_(free, free)],
                              -stiff[np.ix_(free, fixed)] @ imposed)
    zz, yz, xz = relaxed[0], relaxed[1] / 2, relaxed[2] / 2
    return np.array([[in_plane, 0, xz], [0, in_plane, yz], [xz, yz, zz]])


def valleys(p, tensor, a_shift=0.0):
    """Energies (eV) of Gamma, four L and three Delta pairs; unstrained L = 0."""
    trace = np.trace(tensor)
    gamma = p["sep"] + (p["aG"] + a_shift) * trace
    xi_d = p["aL"] + a_shift - XI_U_L / 3
    ell = np.array([xi_d * trace + XI_U_L * (n @ tensor @ n) for n in L_AXES])
    xi_d = A_DELTA + a_shift - XI_U_DELTA / 3
    delta = np.array([DELTA_HEIGHT + xi_d * trace
                      + XI_U_DELTA * (n @ tensor @ n) for n in DELTA_AXES])
    return gamma, ell, delta


def numerical_crossover(p, a_shift=0.0):
    def gamma_above_lowest(e):
        gamma, ell, delta = valleys(p, film_strain(p, e), a_shift)
        return gamma - min(ell.min(), delta.min())
    return brentq(gamma_above_lowest, 0.0, 0.08, xtol=1e-14, rtol=1e-13)


def formula(p):
    return p["sep"] / (2 * (1 - p["C12"] / p["C11"]) * (p["aL"] - p["aG"]))


# Crossover, normal strain and valley degeneracy
crit = numerical_crossover(NOMINAL)
assert abs(crit / formula(NOMINAL) - 1) < 1e-9
tensor = film_strain(NOMINAL, crit)
ratio = NOMINAL["C12"] / NOMINAL["C11"]
assert abs(tensor[2, 2] + 2 * ratio * crit) < 1e-13
gamma, ell, delta = valleys(NOMINAL, tensor)
assert np.ptp(ell) < 1e-12
assert abs(ell[0] - NOMINAL["aL"] * np.trace(tensor)) < 1e-12
sheared = tensor.copy()
sheared[0, 1] = sheared[1, 0] = 0.001
shear_split = np.ptp(valleys(NOMINAL, sheared)[1])
assert shear_split > 1e-3
assert delta[2] < delta[0] and delta.min() > gamma
# Gamma is above L just before the crossing and lowest of all just after it
for factor, direct in ((0.99, False), (1.01, True)):
    g, l, d = valleys(NOMINAL, film_strain(NOMINAL, factor * crit))
    assert (g < min(l.min(), d.min())) == direct
# A common change of all conduction deformation potentials has no effect
assert abs(numerical_crossover(NOMINAL, 1.0) - crit) < 1e-11

# Logarithmic sensitivities: formulas against differences of numerical roots
gap_a = NOMINAL["aL"] - NOMINAL["aG"]
sens = {"sep": 1.0, "aG": NOMINAL["aG"] / gap_a, "aL": -NOMINAL["aL"] / gap_a,
        "C11": -ratio / (1 - ratio), "C12": ratio / (1 - ratio)}
step = 1e-4
for name in NOMINAL:
    up = dict(NOMINAL, **{name: NOMINAL[name] * (1 + step)})
    down = dict(NOMINAL, **{name: NOMINAL[name] * (1 - step)})
    slope = (numerical_crossover(up) - numerical_crossover(down)) / (2 * step * crit)
    assert abs(slope - sens[name]) < 1e-6, name

# First-order uncertainty, worst-case corners and random sampling
part = {k: abs(sens[k] * WIDTH[k] / NOMINAL[k]) * crit for k in NOMINAL}
combined = np.sqrt(sum(v**2 for v in part.values()))
corners = []
for signs in itertools.product((-1, 1), repeat=5):
    p = {k: NOMINAL[k] + s * WIDTH[k] for k, s in zip(NOMINAL, signs)}
    root = numerical_crossover(p)
    g, l, d = valleys(p, film_strain(p, root))
    corners.append((root, d.min() - g))
low, high = min(c[0] for c in corners), max(c[0] for c in corners)
least_margin = min(c[1] for c in corners)
assert least_margin > 0
assert high - crit > crit - low
rng = np.random.default_rng(7)
for _ in range(200):
    p = {k: NOMINAL[k] + WIDTH[k] * rng.uniform(-1, 1) for k in NOMINAL}
    assert low <= numerical_crossover(p) <= high
count = 3000
draws = np.array([numerical_crossover(
    {k: NOMINAL[k] + WIDTH[k] * rng.normal() for k in NOMINAL})
    for _ in range(count)])
# 10 percent allows for sampling noise and the neglected higher orders
assert abs(draws.std(ddof=1) / combined - 1) < 0.10

print("INPUTS")
for k in NOMINAL:
    print(f"{k} = {NOMINAL[k]:.2f} {UNIT[k]}, assumed uncertainty {WIDTH[k]:.2f} {UNIT[k]}")
print(f"C44 = {C44:.0f} GPa; L uniaxial potential = {XI_U_L:.1f} eV")
print(f"Delta height above L, unstrained = {DELTA_HEIGHT:.2f} eV")
print(f"Delta hydrostatic potential = {A_DELTA:.1f} eV")
print(f"Delta uniaxial potential = {XI_U_DELTA:.1f} eV")
print("CROSSOVER")
print(f"C12/C11 = {ratio:.4f}")
print(f"trace / in-plane strain = {np.trace(tensor) / crit:.4f}")
print(f"aL - aG = {gap_a:.2f} eV")
print(f"closing rate = {gap_a * np.trace(tensor) / crit / 100:.4f} eV per % strain")
print(f"critical in-plane strain, numerical = {100 * crit:.3f} %")
print(f"critical in-plane strain, formula = {100 * formula(NOMINAL):.3f} %")
print(f"normal strain at crossing = {100 * tensor[2, 2]:.3f} %")
print(f"trace at crossing = {100 * np.trace(tensor):.3f} %")
print("Energies at crossing, zero = unstrained L:")
print(f"Gamma = {gamma:.4f} eV; L = {ell[0]:.4f} eV")
print(f"Delta along normal = {delta[2]:.4f} eV; in plane = {delta[0]:.4f} eV")
print(f"Delta margin above Gamma = {delta.min() - gamma:.4f} eV")
g1, l1, _ = valleys(NOMINAL, film_strain(NOMINAL, 0.01))
print(f"Gamma - L at 1 % strain = {g1 - l1.min():.4f} eV")
no_contraction = NOMINAL["sep"] / (2 * gap_a)
print(f"wrong strain if normal contraction ignored = {100 * no_contraction:.3f} %")
print(f"L splitting from added tensor shear 0.1 % = {shear_split:.4f} eV")
print("SENSITIVITY (S; change in strain; share of variance)")
for k in NOMINAL:
    print(f"{k}: S = {sens[k]:+.3f}; {100 * part[k]:.3f} % strain; "
          f"{100 * (part[k] / combined)**2:.1f} % of variance")
print(f"combined first-order uncertainty = {100 * combined:.3f} % strain")
print(f"relative uncertainty = {100 * combined / crit:.1f} %")
print(f"worst-case range = {100 * low:.3f} to {100 * high:.3f} % strain")
print(f"smallest Delta margin at corners = {least_margin:.4f} eV")
print(f"random samples = {count}; mean = {100 * draws.mean():.3f} % strain")
print(f"sample standard deviation = {100 * draws.std(ddof=1):.3f} % strain")
print("checks complete")
```

Printed output:

```
INPUTS
sep = 0.14 eV, assumed uncertainty 0.01 eV
aG = -8.20 eV, assumed uncertainty 0.50 eV
aL = -1.50 eV, assumed uncertainty 0.50 eV
C11 = 130.00 GPa, assumed uncertainty 3.00 GPa
C12 = 48.00 GPa, assumed uncertainty 2.00 GPa
C44 = 67 GPa; L uniaxial potential = 15.0 eV
Delta height above L, unstrained = 0.20 eV
Delta hydrostatic potential = 2.5 eV
Delta uniaxial potential = 9.4 eV
CROSSOVER
C12/C11 = 0.3692
trace / in-plane strain = 1.2615
aL - aG = 6.70 eV
closing rate = 0.0845 eV per % strain
critical in-plane strain, numerical = 1.656 %
critical in-plane strain, formula = 1.656 %
normal strain at crossing = -1.223 %
trace at crossing = 2.090 %
Energies at crossing, zero = unstrained L:
Gamma = -0.0313 eV; L = -0.0313 eV
Delta along normal = 0.0718 eV; in plane = 0.3425 eV
Delta margin above Gamma = 0.1031 eV
Gamma - L at 1 % strain = 0.0555 eV
wrong strain if normal contraction ignored = 1.045 %
L splitting from added tensor shear 0.1 % = 0.0200 eV
SENSITIVITY (S; change in strain; share of variance)
sep: S = +1.000; 0.118 % strain; 30.0 % of variance
aG: S = -1.224; 0.124 % strain; 32.7 % of variance
aL: S = +0.224; 0.124 % strain; 32.7 % of variance
C11: S = -0.585; 0.022 % strain; 1.1 % of variance
C12: S = +0.585; 0.040 % strain; 3.5 % of variance
combined first-order uncertainty = 0.216 % strain
relative uncertainty = 13.0 %
worst-case range = 1.290 to 2.170 % strain
smallest Delta margin at corners = 0.0716 eV
random samples = 3000; mean = 1.682 % strain
sample standard deviation = 0.223 % strain
checks complete
```
